# Activation volume of diffusion in a cubic crystal, with prefactor corrections

Suppose that a diffusion coefficient $D$ is measured at several pressures $P$, and that the slope of $\ln D$, multiplied by $-kT$, is reported as the activation volume. The number is then a mixture. Pressure raises or lowers the free-energy barrier, but it also shortens each jump and changes the frequency with which the atom attempts it. Comparing the uncorrected slope with a calculated barrier volume sets two different quantities side by side. The difference is $kT/B$, with $B$ the bulk modulus, times a number set by how the attempt frequency responds to compression. That number can have either sign.

## Setting and conventions

The crystal is cubic, under hydrostatic pressure, at fixed temperature $T$. Its lattice parameter is $a$ and its volume $V\propto a^3$. Define

$$
B=-V\left(\frac{\partial P}{\partial V}\right)_T,\qquad
\gamma=-\left(\frac{\partial\ln\nu}{\partial\ln V}\right)_T,\qquad
\Delta V=\left(\frac{\partial\Delta G}{\partial P}\right)_T .
$$

Here $\nu$ is the attempt frequency and $\Delta G$ the activation free energy. The $\gamma$ belongs to this one frequency. It need not equal the thermal Grüneisen parameter, which averages over all lattice modes.

The assumptions are:

1. Diffusion occurs by one kind of nearest-neighbour jump, with a classical transition-state rate and no recrossing of the saddle.
2. $D$ refers to actual lengths, those of the compressed crystal.
3. The dimensionless factor $C$ in $D=Ca^2\nu e^{-\Delta G/kT}$ does not depend on pressure. It contains the jump geometry and, where they apply, a correlation factor and a fixed defect fraction.

## Theorem

Under these assumptions,

$$
\boxed{\;\Delta V=-kT\left(\frac{\partial\ln D}{\partial P}\right)_T+\frac{kT}{B}\left(\gamma-\frac23\right)\;}
$$

The proof needs the form of $D$, the form of the rate, and two pressure derivatives.

## Lemma 1: the random walk

*Let a walker make jumps of length $d$ at rate $\Gamma$ to each of $z$ neighbours, and let the jump vectors from every site sum to zero. In a cubic crystal, $D=\tfrac16 z\Gamma d^2$.*

**Proof.** After $N$ jumps $\mathbf d_i$, the displacement $\mathbf R$ satisfies

$$
\langle R^2\rangle=Nd^2+2\sum_{i<j}\langle\mathbf d_i\cdot\mathbf d_j\rangle .
$$

Take $i<j$ and fix the path up to jump $j$. All $z$ choices for $\mathbf d_j$ are equally likely and sum to zero, so its mean vanishes, and with it the cross term. The mean number of jumps in time $t$ is $z\Gamma t$, hence $\langle R^2\rangle=z\Gamma d^2t$. Cubic symmetry makes $D$ the same in all directions, so $\langle R^2\rangle=6Dt$. Equating the two gives the lemma. ∎

An oxygen vacancy in a cubic perovskite has $z=8$ neighbouring oxygen sites at $d=a/\sqrt2$. Each site is an inversion centre of the oxygen sublattice, so the jump vectors cancel in pairs. Therefore

$$
D=\frac16\cdot8\,\Gamma\,\frac{a^2}{2}=\frac23a^2\Gamma .
$$

## Lemma 2: the jump rate

*Let the jumping ion have mass $m$, stiffness $k_x$ along the path at the well, and two equal transverse stiffnesses, $k_w$ at the well and $k_s$ at the saddle. Let the saddle lie an energy $E$ above the well. In the harmonic limit,*

$$
\Gamma=\nu e^{-\Delta G/kT},\qquad
\nu=\frac1{2\pi}\sqrt{\frac{k_x}{m}},\qquad
\Delta G=E+kT\ln\frac{k_s}{k_w}.
$$

**Proof.** The rate is the one-way thermal flux through the saddle plane, per ion in the well. For a Maxwell distribution the forward velocity contributes

$$
\int_0^\infty v\sqrt{\frac{m}{2\pi kT}}\,e^{-mv^2/2kT}\,dv
=\sqrt{\frac{m}{2\pi kT}}\,\frac{kT}{m}=\sqrt{\frac{kT}{2\pi m}} .
$$

Hence $\Gamma=\sqrt{kT/2\pi m}\;Z_s/Z_w$, where $Z_s$ is the configuration integral over the saddle plane and $Z_w$ that over the well. Each harmonic coordinate of stiffness $k_i$ gives $\sqrt{2\pi kT/k_i}$, so

$$
Z_s=e^{-E/kT}\,\frac{2\pi kT}{k_s},\qquad
Z_w=\sqrt{\frac{2\pi kT}{k_x}}\;\frac{2\pi kT}{k_w}.
$$

Division gives

$$
\Gamma=\frac1{2\pi}\sqrt{\frac{k_x}{m}}\;\frac{k_w}{k_s}\,e^{-E/kT}.
$$

Writing $k_w/k_s=e^{-\ln(k_s/k_w)}$ moves this ratio into the exponent. ∎

A saddle that is stiffer sideways than the well leaves the ion less room. This loss of entropy raises $\Delta G$.

## Lemma 3: length and frequency under pressure

*At fixed temperature,*

$$
\frac{\partial\ln a^2}{\partial P}=-\frac{2}{3B},\qquad
\frac{\partial\ln\nu}{\partial P}=\frac{\gamma}{B}.
$$

**Proof.** The definition of $B$ gives $\partial\ln V/\partial P=-1/B$. Since $V\propto a^3$, $\ln a^2=\tfrac23\ln V+\text{const}$, which gives the first result. By the chain rule, $\partial\ln\nu/\partial P=(-\gamma)(-1/B)=\gamma/B$. ∎

## Proof of the theorem

Take the logarithm of $D=Ca^2\nu e^{-\Delta G/kT}$:

$$
\ln D=\ln C+\ln a^2+\ln\nu-\frac{\Delta G}{kT}.
$$

Differentiate at fixed $T$. The first term gives zero by assumption 3, and Lemma 3 supplies the next two:

$$
\frac{\partial\ln D}{\partial P}=-\frac{2}{3B}+\frac{\gamma}{B}-\frac{\Delta V}{kT}.
$$

Multiply by $kT$ and solve for $\Delta V$. ∎

If $\gamma>2/3$, stiffening outweighs the shorter jump: the prefactor rises with pressure, which makes the uncorrected volume too low, so the correction is positive. At $\gamma=2/3$ the two effects cancel. Below that value the correction is negative.

If $C$ does depend on pressure, the same algebra adds $+kT\,\partial\ln C/\partial P$ to the right-hand side.

## Remarks on what is being measured

**Remark 1: the frequency and the free energy form a pair.** The rate can also be written with the full Vineyard frequency ratio in front. Let $\nu_w$ and $\nu_s$ be the transverse frequencies at well and saddle, with parameters $\gamma_w$ and $\gamma_s$ defined like $\gamma$. Since $k_w/k_s=\nu_w^2/\nu_s^2$,

$$
\Gamma=\nu_Ve^{-E/kT},\qquad \nu_V=\nu\,\frac{\nu_w^2}{\nu_s^2},\qquad
\gamma_V=\gamma+2(\gamma_w-\gamma_s).
$$

The theorem with $\gamma_V$ in place of $\gamma$ yields the static barrier volume $\partial E/\partial P$. A third choice is the pressure-independent frequency $kT/h$, for which $\gamma=0$ and the correction is $-2kT/3B$. The three choices describe the same $D$ but define different activation volumes, and these differ by $kT/B$ times the difference between their values of $\gamma$. A calculated volume must therefore be compared with the measured one under the same choice.

**Remark 2: thermal vacancies.** In tracer diffusion by thermally created vacancies, $D$ is also proportional to their site fraction $c$. For non-interacting vacancies of formation free energy $G_f$, the free energy per site is

$$
g=cG_f+kT\left[c\ln c+(1-c)\ln(1-c)\right].
$$

Setting $\partial g/\partial c=0$ gives $\ln[c/(1-c)]=-G_f/kT$. The pressure derivative of the left side is $(\partial c/\partial P)/[c(1-c)]$, so with $V_f=\partial G_f/\partial P$,

$$
-kT\,\frac{\partial\ln c}{\partial P}=(1-c)V_f\simeq V_f\qquad(c\ll1).
$$

In this case $\Delta G$ includes $G_f$, and $\Delta V$ is the formation volume plus the migration volume. This is the result for a vacancy that forms on its own, as in an elemental metal. In an ionic crystal defects form in charge-neutral sets, and only a share of the volume of the whole formation reaction enters: one half for a Schottky pair, one third for an oxygen vacancy compensated by its own two electrons. If doping fixes $c$, or if $D$ is that of the vacancy itself, the migration volume alone remains.

**Remark 3: profiles read after pressure release.** A diffusion profile is often formed under pressure and sectioned afterwards. If the crystal recovers elastically, every depth grows by $a_0/a$, where $a_0$ is the lattice parameter at zero pressure and the same temperature. Cooling before sectioning also changes the depths, but if it does so by the same factor for every sample, the slope below is unaffected. Depth scales as $\sqrt{Dt}$, so the apparent coefficient is $D_r=D(a_0/a)^2$, and

$$
\frac{\partial\ln D_r}{\partial P}=\frac{\partial\ln D}{\partial P}+\frac{2}{3B}.
$$

Substitution into the theorem cancels the $2/3$:

$$
\Delta V=-kT\,\frac{\partial\ln D_r}{\partial P}+\frac{kT\gamma}{B}.
$$

## Example: oxygen vacancies in cubic BaTiO₃

The parameters are rough, round values for acceptor-doped BaTiO₃: $a=0.40$ nm, $B=160$ GPa, $E=0.80$ eV and $T=1000$ K. The static barrier volume, $V_E=\partial E/\partial P=2$ Å$^3$, is a chosen input. An oxygen ion of 16 u moves along a straight path with energy $E\sin^2(\pi x/d)$. The transverse frequency is 8.0 THz at the well, the stiffness ratio is $r=k_s/k_w=1.5$ at zero pressure, and $\gamma_w=1.5$, $\gamma_s=1.8$.

**Frequency.** Near the well the path energy is $E\pi^2x^2/d^2$, so $k_x=2\pi^2E/d^2$ and

$$
\nu=\frac1d\sqrt{\frac{E}{2m}}=5.49\ \text{THz}.
$$

The barrier thus fixes $\gamma$ as well. From $\ln\nu=\tfrac12\ln E-\ln d+\text{const}$, with $\partial\ln d/\partial\ln V=1/3$ and $\partial\ln E/\partial\ln V=-BV_E/E$,

$$
\gamma=\frac13+\frac{BV_E}{2E}
=\frac13+\frac{160\times2}{2\times0.80\times160.22}=1.58,
$$

where 1 eV/Å$^3$ = 160.22 GPa.

**Diffusion coefficient.** With $kT=0.0862$ eV, $\Delta G=0.80+0.0862\ln1.5=0.835$ eV. The harmonic rate is $5.49\times10^{12}\,e^{-0.835/0.0862}\simeq3.40\times10^8$ s$^{-1}$ per neighbour. Numerical integration of the full configuration integrals gives $3.39\times10^8$ s$^{-1}$. Lemma 1 then gives

$$
D=\tfrac23(4.0\times10^{-8}\ \text{cm})^2(3.39\times10^8\ \text{s}^{-1})
=3.6\times10^{-7}\ \text{cm}^2/\text{s}.
$$

At 2 GPa it has fallen to $2.7\times10^{-7}$ cm²/s.

**Activation volume.** The numerical slope at zero pressure is $\partial\ln D/\partial P=-0.1425$ GPa$^{-1}$, so

$$
-kT\,\frac{\partial\ln D}{\partial P}=0.08617\times0.1425\times160.22=1.967\ \text{Å}^3 .
$$

The natural unit of the correction is $kT/B=0.0863$ Å$^3$. The jump length contributes $-\tfrac23(0.08629)=-0.0575$ Å$^3$ and the frequency $1.5816\times0.08629=+0.1365$ Å$^3$, together $+0.0790$ Å$^3$. Hence

$$
\Delta V=1.967+0.079=2.046\ \text{Å}^3=1.23\ \text{cm}^3/\text{mol}.
$$

The correction is 3.9% of the corrected volume.

An independent value follows from differentiating the harmonic $\Delta G$:

$$
\Delta V_{\rm h}=V_E+\frac{2kT}{B}(\gamma_s-\gamma_w)=2+0.6\times0.0863=2.052\ \text{Å}^3 .
$$

The corrected slope differs from this by $-0.006$ Å$^3$, whereas the uncorrected slope is low by 0.085 Å$^3$.

The alternatives in the remarks follow from the same data. In the Vineyard convention $\gamma_V=1.58-0.60=0.98$, and the theorem returns 1.994 Å$^3$, close to the static input of 2. A profile read after pressure release gives an uncorrected 1.9094 Å$^3$. Adding the frequency part alone, 0.1365 Å$^3$, restores 2.046 Å$^3$.

## Size and sign of the correction in this model

Inserting the model's $\gamma$ gives

$$
\frac{kT}{B}\left(\gamma-\frac23\right)=\frac{kT}{2E}V_E-\frac{kT}{3B}.
$$

The first term does not vanish in a very stiff crystal if $E$ and $V_E$ are held fixed, because the same barrier sets both the height and the curvature of the well. The correction changes sign at $V_E=2E/3B$, here about 0.53 Å$^3$.

A barrier that falls under pressure shows the other sign. With $V_E=-2$ Å$^3$ and the other zero-pressure parameters unchanged, $\gamma=-0.915$ and the correction is $-0.136$ Å$^3$. The uncorrected $-1.814$ Å$^3$ becomes $-1.950$ Å$^3$, against a harmonic value of $-1.948$ Å$^3$.

## Where the remaining difference comes from

The $-0.006$ Å$^3$ is an error of the harmonic approximation in Lemma 2. With $u=E/2kT$, the path integral over the well is

$$
\int_{-d/2}^{d/2}e^{-E\sin^2(\pi x/d)/kT}dx=d\,e^{-u}I_0(u)
\simeq\frac{d}{\sqrt{2\pi u}}\left(1+\frac{1}{8u}\right),
$$

where $I_0$ is the modified Bessel function. The well is wider than its parabola, which to leading order multiplies the rate by $1-kT/4E$.

The transverse stiffness also varies along the path, as $k_w[1+(r-1)\sin^2(\pi x/d)]$. The two transverse integrals are together proportional to the inverse of this stiffness. In the well $\langle\sin^2(\pi x/d)\rangle\simeq kT/2E$, so the well integral shrinks and the rate gains a factor of about $1+(r-1)kT/2E$. To leading order,

$$
\ln\frac{\Gamma}{\Gamma_{\rm h}}\simeq\frac{kT}{E}\left(\frac r2-\frac34\right),
$$

with $\Gamma_{\rm h}$ the harmonic rate. The bracket vanishes at $r=1.5$, which is why the two rates above nearly agree. Its pressure derivative does not vanish, since $\partial r/\partial P=2r(\gamma_s-\gamma_w)/B=0.9/B$. The resulting shift of the volume is

$$
-kT\cdot\frac{kT}{E}\cdot\frac{0.9}{2B}
=-0.45\times\frac{0.0862}{0.80}\times0.0863\simeq-0.004\ \text{Å}^3 .
$$

This accounts for most of the difference; higher orders in $kT/E$ supply the rest. The leading shift scales as $T^2$, while the correction in the theorem scales as $T$ at fixed $\gamma$ and $B$. At 250 K, with the model parameters unchanged, the computed difference is only $-0.0003$ Å$^3$.

## Effects outside the theorem

**Finite pressure range.** A straight line through $\ln D$ from 0 to 2 GPa gives 1.95 Å$^3$, which is 0.017 Å$^3$ below the slope at zero pressure. In the model the crystal stiffens as it is compressed, with $\partial B/\partial P=4$, and the barrier rises less than linearly.

**Quantum motion.** In the model, quantized vibrations and tunnelling through a parabolic saddle shift the uncorrected volume by about 0.001 Å$^3$. This is a partial cancellation of $-0.0016$ Å$^3$ from the path and $+0.0025$ Å$^3$ from the transverse modes. The transverse part grows as the square of the assumed frequency: with 20 THz in place of 8 THz the total would be about 0.014 Å$^3$. Along the sinusoidal path the curvature has the same magnitude at the saddle as at the well, so $\nu$ also describes the top of the barrier. The temperature $h\nu/2\pi k$, at which the tunnelling factor of a parabolic barrier diverges, is 42 K, far below the 1000 K of the example.

**Trapping.** Vacancies bind to acceptors. An acceptor on a titanium site has six oxygen neighbours, and there are three oxygen sites per cell, so an acceptor fraction of 0.2% makes a fraction 0.004 of the oxygen sites traps. Assume a binding energy $E_b=0.30$ eV. For sparsely filled traps, the ratio of trapped to free vacancies is

$$
K=0.004\,e^{0.30/0.0862}\simeq0.13 .
$$

If trapped vacancies do not move, $D$ is divided by $1+K$, and the uncorrected volume shifts by

$$
kT\,\frac{\partial\ln(1+K)}{\partial P}=\frac{K}{1+K}\,\frac{\partial E_b}{\partial P}.
$$

For an assumed $\partial E_b/\partial P=1$ Å$^3$ this is 0.115 Å$^3$, more than the correction itself. This is the limit of empty traps. If the acceptors fix the number of vacancies and each binds at most one, partial filling lowers the shift to 0.104 Å$^3$ for one vacancy per two acceptors and to 0.095 Å$^3$ for one per acceptor.

**Other changes of the prefactor.** Any overlooked factor in $D$ that changes by 1% per GPa, such as the fraction of saddle crossings that are not reversed, moves the uncorrected volume by 0.138 Å$^3$ at this temperature. A systematic error in measured $D$ that drifts by 1% per GPa does the same, whereas a constant percentage error leaves the slope unchanged.

## The model beside the real material

BaTiO₃ is cubic at ambient pressure above roughly 400 K, so the assumption of a cubic crystal holds at 1000 K. The barrier and bulk modulus are of the right rough size. The barrier volume, the transverse parameters and the trapping data are assumptions, so 2.05 Å$^3$ is a result of the model and not a measured property. The real jump path is curved and neighbouring ions relax, which alters $\nu$ and $\gamma$. Of the broken assumptions sized here for a definite mechanism, trapping matters most: it moves the answer by about 0.1 Å$^3$ if binding responds to pressure as assumed.

For these numbers, with the path frequency as prefactor, actual lengths and migration alone, the correction is worth applying when trapping is weak or known and the slope of $\ln D$ is accurate to better than about 4%. With a less accurate slope, it is smaller than the experimental uncertainty. The threshold moves with the setting: the correction is 1.4% of the slope in the Vineyard convention, 2.9% in magnitude for $kT/h$, 7% for a profile read after pressure release, and under 1% if a formation volume of 10 Å$^3$ is added. Such accuracy is demanding: $D$ changes by 0.9% per kelvin here, so a temperature error that drifts by 1 K per GPa moves the volume by 0.13 Å$^3$. The numerical output lists the model parameters and the main results.

## Table of computed values

```
Temperature: 1000 K
Thermal energy kT: 0.08617 eV
Lattice parameter: 0.40 nm
Jump length: 0.2828 nm
Bulk modulus B: 160 GPa; its pressure slope: 4
1 eV/A^3 in pressure units: 160.22 GPa
Static barrier: 0.80 eV
Static barrier volume, input: 2.000 A^3
Ion mass: 16.0 u
Transverse frequency, well: 8.000 THz
Transverse frequency, saddle: 9.798 THz
Transverse stiffness ratio saddle/well: 1.50
Transverse gamma, well: 1.50
Transverse gamma, saddle: 1.80
Attempt frequency along path: 5.490 THz
Gamma of attempt frequency: 1.5816
Activation free energy at P=0: 0.8349 eV
Jump rate per neighbour, quadrature: 3.3888e+08 1/s
Jump rate per neighbour, harmonic: 3.4015e+08 1/s
Vacancy D at 0 GPa: 3.6146e-07 cm^2/s
Vacancy D at 2 GPa: 2.7253e-07 cm^2/s
dlnD/dP at P=0: -0.14247 1/GPa
kT/B: 0.08629 A^3
Uncorrected volume -kT dlnD/dP: 1.9669 A^3
Jump-length part of correction: -0.0575 A^3
Frequency part of correction: 0.1365 A^3
Total correction: 0.0790 A^3
Correction / corrected volume: 3.86 %
Corrected activation volume: 2.0459 A^3
Corrected activation volume: 1.2321 cm^3/mol
Harmonic free-energy volume: 2.0518 A^3
Anharmonic remainder at 1000 K: -0.00588 A^3
Anharmonic remainder at 250 K: -0.000280 A^3
Gamma of full frequency ratio: 0.9816
Static volume recovered from D: 1.9941 A^3
Uncorrected volume, released profile: 1.9094 A^3
Falling barrier: static volume -2.000 A^3
Falling barrier: gamma -0.9150
Falling barrier: uncorrected volume -1.8138 A^3
Falling barrier: correction -0.1365 A^3
Falling barrier: harmonic volume -1.9482 A^3
Quantum shift of uncorrected volume: 0.00095 A^3
Tunnelling crossover temperature: 41.9 K
Uncorrected volume, 0-2 GPa line fit: 1.9495 A^3
Line-fit shift: -0.0174 A^3
Acceptor fraction, assumed: 0.20 %
Trap binding energy, assumed: 0.30 eV
Binding-energy pressure slope, assumed: 1.00 A^3
Trapped fraction of vacancies: 0.1151
Trapping shift of uncorrected volume: 0.1151 A^3
Shift per 1 %/GPa prefactor change: 0.1381 A^3
```
